**Stretched-exponential and Havriliak-Negami relaxation compared**

The stretched exponential \(\varphi=\exp[-(t/\tau)^\beta]\) and the Havriliak-Negami response \(\chi=[1+(-i\omega\tau_H)^\alpha]^{-\gamma}\) describe the same relaxation only in the Debye limit. The program computes the first response by quadrature and asserts that its low-frequency loss slope is 1 for three values of \(\beta\), while the Havriliak-Negami slope is \(\alpha\). It also asserts the high-frequency laws, the power-law tail in time, and agreement of the two responses at \(\beta=\alpha=\gamma=1\). For \(\beta=1/2\), a Cole-Davidson function matched in its first two moments has a third moment of \(528\tau^3\) instead of \(720\tau^3\). A Havriliak-Negami fit within two decades of the loss peak deviates by at most 1.3% of the static response. Six decades below the peak, the same fit overestimates the loss by a factor of 6.3.

## Numerical verification

```python
# Result under test: the stretched exponential (KWW) and the Havriliak-Negami
# (HN) function are the same relaxation only in the Debye limit.
#   KWW: phi(t) = exp(-(t/tau)^beta)
#   HN:  chi(w) = [1 + (-i w tau_H)^alpha]^(-gamma)
# chi(w) = integral of (-dphi/dt) exp(i w t) over t > 0; loss = Im chi.
# Low-frequency log-log loss slopes: 1 for KWW, alpha for HN.
# Slopes also agree for alpha = 1 (Cole-Davidson, CD); moments separate these.
# Inside the program w means omega*tau and times are in units of tau.
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import least_squares, minimize_scalar
from scipy.special import gamma as Gamma


def kww(w, beta):
    """KWW response: defining integral in u = t^beta on a rotated ray."""
    w = np.atleast_1d(np.asarray(w, dtype=float))
    theta = np.pi / 4
    step = 0.02
    v = np.exp(np.arange(-40.0, 6.0, step))
    ray = np.exp(1j * beta * theta)
    time = v ** (1 / beta) * np.exp(1j * theta)
    integrand = np.exp(-v * ray + 1j * w[:, None] * time) * v
    return ray * step * integrand.sum(axis=1)


def hn(w, tau_h, alpha, gam):
    w = np.atleast_1d(np.asarray(w, dtype=float))
    return (1 + (-1j * w * tau_h) ** alpha) ** (-gam)


def log_slope(response, w):
    """Central log-log slope of the loss at w."""
    r = 1.05
    lo, hi = response(np.array([w / r, w * r])).imag
    return np.log(hi / lo) / (2 * np.log(r))


def hn_decay(t, tau_h, alpha, gam):
    """HN decay function by numerical inverse Laplace transform."""
    def transform(s):
        return (1 - (1 + (s * tau_h) ** alpha) ** (-gam)) / s
    return float(mp.invertlaplace(transform, t, method='talbot'))


# The rotated ray agrees with the real-time cosine integral
for w in (0.3, 1.0, 3.0):
    direct = w * quad(lambda t: np.exp(-np.sqrt(t)), 0, np.inf,
                      weight='cos', wvar=w, epsabs=1e-9, limlst=500)[0]
    assert abs(direct - kww(w, 0.5)[0].imag) < 1e-6

# Debye limit: the KWW integral at beta = 1 gives HN at alpha = gamma = 1
w_test = np.logspace(-3, 3, 13)
debye_gap = np.max(np.abs(kww(w_test, 1.0) - hn(w_test, 1.0, 1.0, 1.0)))
assert debye_gap < 1e-11

# Low- and high-frequency loss of KWW
kww_slopes = {}
for b in (0.3, 0.5, 0.8):
    kww_slopes[b] = log_slope(lambda w: kww(w, b), 1e-6)
    assert abs(kww_slopes[b] - 1) < 1e-5
    assert abs(kww(1e-6, b)[0].imag / 1e-6 / Gamma(1 + 1 / b) - 1) < 1e-5
high = kww(1e8, 0.5)[0].imag
high_law = Gamma(1.5) * np.sin(np.pi / 4) * 1e8 ** -0.5
assert abs(high / high_law - 1) < 1e-3
assert abs(log_slope(lambda w: kww(w, 0.5), 1e8) + 0.5) < 1e-3

# Low- and high-frequency loss of HN, including the CD case alpha = 1
hn_slopes = {}
for a in (0.6, 0.8, 1.0):
    hn_slopes[a] = log_slope(lambda w: hn(w, 1.0, a, 0.5), 1e-8)
    assert abs(hn_slopes[a] - a) < 1e-3
    law = 0.5 * np.sin(np.pi * a / 2) * 1e-8 ** a
    assert abs(hn(1e-8, 1.0, a, 0.5)[0].imag / law - 1) < 1e-3
    high_hn = hn(1e10, 1.0, a, 0.5)[0].imag
    high_hn_law = np.sin(np.pi * a * 0.5 / 2) * 1e10 ** (-0.5 * a)
    assert abs(high_hn / high_hn_law - 1) < 1e-3

# Power-law tail of the HN decay, the cause of the slope alpha < 1
tail = hn_decay(1e5, 1.0, 0.8, 0.5)
tail_law = 0.5 * 1e5 ** -0.8 / Gamma(0.2)
assert abs(tail / tail_law - 1) < 2e-3

# Moments: KWW by time quadrature, CD by Taylor coefficients of its response
beta = 0.5
cuts = [0, 1, 10, 100, 1000, 10000, 100000]
m_kww = [float(mp.quad(lambda t: beta * t ** (n + beta - 1)
                       * mp.exp(-t ** beta), cuts)) for n in (1, 2, 3)]
for n, m in zip((1, 2, 3), m_kww):
    assert abs(m / Gamma(1 + n / beta) - 1) < 1e-7
# choose CD so that its first two moments equal those of KWW
gam_cd = 1 / (m_kww[1] / m_kww[0] ** 2 - 1)
tau_cd = m_kww[0] / gam_cd
coef = mp.taylor(lambda s: (1 + s * tau_cd) ** (-gam_cd), 0, 6)
m_cd = [float((-1) ** n * mp.factorial(n) * coef[n]) for n in range(7)]
for n in range(1, 7):
    law = tau_cd ** n * Gamma(gam_cd + n) / Gamma(gam_cd)
    assert abs(m_cd[n] / law - 1) < 1e-5
assert abs(m_cd[1] / m_kww[0] - 1) < 1e-6
assert abs(m_cd[2] / m_kww[1] - 1) < 1e-6
ratio3 = m_kww[2] / m_cd[3]
ratio6 = Gamma(1 + 6 / beta) / m_cd[6]
assert ratio6 > ratio3 > 1
w = 1e-3
cubic = (kww(w, beta)[0].imag - hn(w, tau_cd, 1.0, gam_cd)[0].imag) / w ** 3
cubic_law = -(m_kww[2] - m_cd[3]) / 6
assert abs(cubic / cubic_law - 1) < 2e-3

# Worked example: HN fitted to KWW in finite windows around the loss peak
energy_tau = 1e-6                                   # hbar/tau in eV
tau_seconds = constants.hbar / (energy_tau * constants.e)
peak = minimize_scalar(lambda x: -kww(np.exp(x), beta)[0].imag,
                       bounds=(-4, 4), method='bounded',
                       options={'xatol': 1e-8})
w_peak = np.exp(peak.x)
fits = {}
for decades in (1, 2):
    grid = w_peak * np.logspace(-decades, decades, 20 * decades + 1)
    target = kww(grid, beta)

    def residual(p):
        d = hn(grid, np.exp(p[0]), p[1], p[2]) - target
        return np.concatenate([d.real, d.imag])

    fit = least_squares(residual, [0.7, 0.85, 0.6],
                        bounds=([-5, 0.2, 0.1], [5, 1.0, 2.0]),
                        xtol=1e-12, ftol=1e-12, gtol=1e-12)
    assert fit.success
    misfit = np.max(np.abs(hn(grid, np.exp(fit.x[0]), *fit.x[1:]) - target))
    fits[decades] = (np.exp(fit.x[0]), fit.x[1], fit.x[2], misfit)
tau_f, alpha_f, gam_f, misfit_f = fits[2]
assert alpha_f < 0.99 and 1e-4 < misfit_f < 0.05
assert abs(fits[1][1] - alpha_f) > 1e-3             # window dependence

edge = w_peak * 1e-2
edge_kww = log_slope(lambda w: kww(w, beta), edge)
edge_hn = log_slope(lambda w: hn(w, tau_f, alpha_f, gam_f), edge)
below = w_peak * np.array([1e-2, 1e-3, 1e-4, 1e-5, 1e-6])
loss_kww = kww(below, beta).imag
loss_hn = hn(below, tau_f, alpha_f, gam_f).imag
ratios = loss_hn / loss_kww
assert np.all(np.diff(ratios) > 0)
ratio_law = (gam_f * np.sin(np.pi * alpha_f / 2) * (below[-1] * tau_f)
             ** alpha_f / (Gamma(1 + 1 / beta) * below[-1]))
assert abs(ratios[-1] / ratio_law - 1) < 2e-3
late = 1000.0
late_kww = np.exp(-late ** beta)
late_hn = hn_decay(late, tau_f, alpha_f, gam_f)
assert late_hn > 10 * late_kww

print(f"KWW exponent beta (dimensionless): {beta}")
print(f"hbar/tau: {energy_tau:.1e} eV; tau = {tau_seconds:.4e} s")
print(f"Debye limit, largest |KWW - HN|: {debye_gap:.1e} (dimensionless)")
for b, value in kww_slopes.items():
    print(f"KWW low-frequency slope, beta={b}: {value:.6f}")
for a, value in hn_slopes.items():
    print(f"HN low-frequency slope, alpha={a}, gamma=0.5: {value:.6f}")
print(f"HN tail at t=1e5 tau_H, alpha=0.8, gamma=0.5: {tail:.5e}")
print(f"  power-law formula for that tail: {tail_law:.5e}")
print("KWW moments 1,2,3 (tau^n):", ", ".join(f"{m:.4f}" for m in m_kww))
print(f"Matched CD: gamma = {gam_cd:.4f}, tau_H/tau = {tau_cd:.4f}")
print(f"Matched CD third moment: {m_cd[3]:.4f} tau^3")
print(f"Moment ratio KWW/CD: n=3 {ratio3:.4f}, n=6 {ratio6:.4f}")
print(f"Loss difference KWW-CD over (omega tau)^3: {cubic:.4f}")
print(f"  value from third moments: {cubic_law:.4f}")
print(f"KWW loss peak: {w_peak * energy_tau:.4e} eV")
print(f"KWW loss at peak: {kww(w_peak, beta)[0].imag:.4f} (dimensionless)")
for decades, (tf, af, gf, mf) in fits.items():
    print(f"HN fit, +-{decades} decades: alpha={af:.4f}, gamma={gf:.4f}")
    print(f"  alpha*gamma={af * gf:.4f}, hbar/tau_H={energy_tau / tf:.4e} eV")
    print(f"  largest |HN - KWW| in window: {mf:.5f} (dimensionless)")
print("Below: HN from the +-2 decade fit")
print(f"Slope at lower window edge: KWW {edge_kww:.4f}, HN {edge_hn:.4f}")
for x, lk, lh, q in zip(below, loss_kww, loss_hn, ratios):
    print(f"E={x * energy_tau:.3e} eV: loss KWW {lk:.4e}, HN {lh:.4e},"
          f" HN/KWW {q:.4f}")
print(f"Low-frequency formula for the last ratio: {ratio_law:.4f}")
print(f"Decay function at t={late:.0f} tau: KWW {late_kww:.3e},"
      f" HN {late_hn:.3e}")
print("success")
```

Output:

```
KWW exponent beta (dimensionless): 0.5
hbar/tau: 1.0e-06 eV; tau = 6.5821e-10 s
Debye limit, largest |KWW - HN|: 1.6e-13 (dimensionless)
KWW low-frequency slope, beta=0.3: 1.000000
KWW low-frequency slope, beta=0.5: 1.000000
KWW low-frequency slope, beta=0.8: 1.000000
HN low-frequency slope, alpha=0.6, gamma=0.5: 0.599992
HN low-frequency slope, alpha=0.8, gamma=0.5: 0.800000
HN low-frequency slope, alpha=1.0, gamma=0.5: 1.000000
HN tail at t=1e5 tau_H, alpha=0.8, gamma=0.5: 1.08923e-05
  power-law formula for that tail: 1.08912e-05
KWW moments 1,2,3 (tau^n): 2.0000, 24.0000, 720.0000
Matched CD: gamma = 0.2000, tau_H/tau = 10.0000
Matched CD third moment: 528.0000 tau^3
Moment ratio KWW/CD: n=3 1.3636, n=6 12.9808
Loss difference KWW-CD over (omega tau)^3: -31.9757
  value from third moments: -32.0000
KWW loss peak: 7.3698e-07 eV
KWW loss at peak: 0.2735 (dimensionless)
HN fit, +-1 decades: alpha=0.8297, gamma=0.4988
  alpha*gamma=0.4138, hbar/tau_H=3.5243e-07 eV
  largest |HN - KWW| in window: 0.01324 (dimensionless)
HN fit, +-2 decades: alpha=0.8283, gamma=0.5145
  alpha*gamma=0.4261, hbar/tau_H=3.7320e-07 eV
  largest |HN - KWW| in window: 0.01316 (dimensionless)
Below: HN from the +-2 decade fit
Slope at lower window edge: KWW 0.9936, HN 0.8140
E=7.370e-09 eV: loss KWW 1.4692e-02, HN 1.8899e-02, HN/KWW 1.2863
E=7.370e-10 eV: loss KWW 1.4739e-03, HN 2.8462e-03, HN/KWW 1.9311
E=7.370e-11 eV: loss KWW 1.4740e-04, HN 4.2349e-04, HN/KWW 2.8732
E=7.370e-12 eV: loss KWW 1.4740e-05, HN 6.2905e-05, HN/KWW 4.2678
E=7.370e-13 eV: loss KWW 1.4740e-06, HN 9.3415e-06, HN/KWW 6.3377
Low-frequency formula for the last ratio: 6.3377
Decay function at t=1000 tau: KWW 1.847e-14, HN 7.120e-04
success
```
